# Why insulating trench floors charge positively during plasma etching: a numerical check

```python
# RESULT UNDER TEST: an insulating trench floor between conducting lines charges
# positively, because walls shade it from electrons but hardly from ions; the
# charged floor then turns ions onto the foot of the walls.
# Lengths are in trench widths, z is height above the floor, A is depth/width.
# Potentials are in volts against the lines. Velocities are scaled so that
# vx**2 + vz**2 is the kinetic energy in eV; motion along the trench is free.
# Fluxes are in units of the flux on open flat ground (equal for both species).
# The floor is symmetric; "volts" lists its uniform elements from wall to middle.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.special import zeta

BASE = dict(A=3.0, E=50.0, swing=20.0, Ti=0.3, Te=4.0, barrier=0.0)
FLOOR, WALL, ESCAPED = 1, 2, 3


def jumps(volts):
    """Mapped positions and sizes of the potential steps along the floor."""
    m = len(volts)
    place = np.cos(np.pi * np.arange(m) / (2 * m))
    return place, np.diff(np.concatenate([[0.0], volts])) / np.pi


def potential(x, z, volts):
    zeta_map = -np.cos(np.pi * (x + 1j * z))
    return sum(d * (np.angle(zeta_map - s) - np.angle(zeta_map + s))
               for s, d in zip(*jumps(volts)))


def gradient(x, z, volts):
    q = np.exp(1j * np.pi * (x + 1j * z))
    inverse = 1 / q
    cos2 = (q + inverse)**2 / 4
    total = np.zeros_like(q)
    for s, d in zip(*jumps(volts)):
        total += 2 * s * d / (cos2 - s * s)
    total *= np.pi * (q - inverse) / 2j
    return total.imag, total.real


def wall_time(x, vx):
    return np.where(vx > 0, 1 - x, x) / np.maximum(np.abs(vx), 1e-12)


def fly(x, vx, vz, charge, volts, A, z_start=2.0, h=0.05):
    """Follow particles from the mouth; return fate, impact place, energy."""
    z_start = min(z_start, A)
    n, cells = len(x), 2 * len(volts)
    fate = np.zeros(n, dtype=int)
    place = np.zeros(n)
    energy = vx**2 + vz**2
    # The field is negligible above z_start, so flight there is straight.
    t_wall = wall_time(x, vx)
    t_down = (A - z_start) / (-vz)
    early = t_wall < t_down
    fate[early] = WALL
    place[early] = A + vz[early] * t_wall[early]
    idx = np.flatnonzero(~early)
    X = x[idx] + vx[idx] * t_down[idx]
    Z = np.full(len(idx), z_start)
    U, W, Q = vx[idx], vz[idx], charge[idx]
    e0 = energy[idx]
    for _ in range(1500):
        if len(idx) == 0:
            break
        # Steps shrink near the jumps between floor elements.
        off = np.abs(X * cells - np.rint(X * cells)) / cells
        step = np.minimum(h, 4 * h * np.sqrt(off**2 + Z**2) + 0.002)
        dt = step / np.sqrt(U**2 + W**2 + 0.05 * e0)
        xm, zm = X + U * dt / 2, Z + W * dt / 2
        gx, gz = gradient(xm, np.maximum(zm, 0), volts)
        U1, W1 = U - Q * gx * dt / 2, W - Q * gz * dt / 2
        X1, Z1 = xm + U1 * dt / 2, zm + W1 * dt / 2
        done = (X1 < 0) | (X1 > 1) | (Z1 < 0) | (Z1 > z_start)
        if done.any():
            xa, za, xb, zb = X[done], Z[done], X1[done], Z1[done]
            ub, wb, ids = U1[done], W1[done], idx[done]
            dx, dz = xb - xa, zb - za
            f_wall = np.where((xb < 0) | (xb > 1),
                              np.where(dx > 0, 1 - xa, xa)
                              / np.maximum(np.abs(dx), 1e-30), 2.0)
            f_floor = np.where(zb < 0, za / np.maximum(-dz, 1e-30), 2.0)
            up = (f_wall == 2.0) & (f_floor == 2.0)
            on_floor = f_floor < f_wall
            part = np.where(up, 1.0, np.minimum(f_wall, f_floor))
            z_up = zb + wb * wall_time(xb, ub)
            fate[ids] = np.where(on_floor, FLOOR,
                                 np.where(up & (z_up >= A), ESCAPED, WALL))
            place[ids] = np.where(on_floor, xa + part * dx,
                                  np.where(up, z_up, za + part * dz))
            ka = U[done]**2 + W[done]**2
            energy[ids] = ka + part * (ub**2 + wb**2 - ka)
        keep = ~done
        X, Z, U, W = X1[keep], Z1[keep], U1[keep], W1[keep]
        Q, e0, idx = Q[keep], e0[keep], idx[keep]
    return fate, place, energy


def sample(case, n_ion, n_el, rng):
    """Ions first, then electrons; electrons below the barrier are removed."""
    e_ion = case["E"] + case["swing"] * np.cos(np.pi * rng.random(n_ion))
    e_el = rng.exponential(case["Te"], n_el)
    e_el = e_el[e_el > case["barrier"]]
    k = len(e_el)
    vz = -np.sqrt(np.concatenate([e_ion, e_el]))
    vx = np.concatenate([np.sqrt(case["Ti"] / 2) * rng.standard_normal(n_ion),
                         np.sqrt(case["Te"] / 2) * rng.standard_normal(k)])
    charge = np.concatenate([np.ones(n_ion), -np.ones(k)])
    return rng.random(n_ion + k), vx, vz, charge


def floor_flux(fate, place, m, n):
    x = place[fate == FLOOR]
    bins = np.minimum((2 * m * np.minimum(x, 1 - x)).astype(int), m - 1)
    return np.bincount(np.maximum(bins, 0), minlength=m) * m / n


def charge_up(case, volts, rounds, seed, z_start=2.0, h=0.05):
    """Raise or lower each floor element by its own net current."""
    rng = np.random.default_rng(seed)
    volts = np.array(volts, dtype=float)
    m, n_ion, n_el = len(volts), 800, 2000
    late = []
    for r in range(rounds):
        p = sample(case, n_ion, n_el, rng)
        fate, place, _ = fly(*p, volts, case["A"], z_start, h)
        ji = floor_flux(fate[:n_ion], place[:n_ion], m, n_ion)
        je = floor_flux(fate[n_ion:], place[n_ion:], m, n_el)
        volts += (8.0 if r < rounds // 2 else 2.0) * (ji - je)
        if r >= 2 * rounds // 3:
            late.append(volts.copy())
    return np.mean(late, axis=0)


def middle(volts):
    return np.mean(volts[len(volts) // 2:])


def shade(A):
    return np.sqrt(1 + A * A) - A


# A retarding sheath leaves the mean vertical energy of the flux equal to Te.
Te, drop = BASE["Te"], 12.0
top = quad(lambda v: v * (v*v - drop) * np.exp(-(v*v - drop) / Te),
           np.sqrt(drop), 18)[0]
bottom = quad(lambda v: v * np.exp(-(v*v - drop) / Te), np.sqrt(drop), 18)[0]
assert abs(top / bottom - Te) < 1e-5

# Electron shading from the Maxwellian flux integral.
A = BASE["A"]
for a in (0.5, 1.5, A):
    direct = dblquad(lambda u, v: 4 / np.sqrt(np.pi) * (v - a * u)
                     * np.exp(-u*u - v*v), 0, 7, 0, lambda v: v / a)[0]
    assert abs(direct - shade(a)) < 1e-5

# The trench potential has the right floor and wall values, obeys Laplace's
# equation, and matches its gradient.
trial = np.array([20.0, 35.0, 45.0, 48.0])
centres = (np.arange(4) + 0.5) / 8
assert np.allclose(potential(centres, 1e-7, trial), trial, atol=1e-3)
assert abs(potential(1e-7, 0.4, trial)) < 1e-3
px, pz, d = 0.31, 0.27, 1e-3
right, left = potential(px + d, pz, trial), potential(px - d, pz, trial)
above, below = potential(px, pz + d, trial), potential(px, pz - d, trial)
here = potential(px, pz, trial)
assert abs((right + left + above + below - 4 * here) / d**2) < 0.05
gx, gz = gradient(np.array([px]), np.array([pz]), trial)
assert abs(gx[0] - (right - left) / (2*d)) < 0.01
assert abs(gz[0] - (above - below) / (2*d)) < 0.01

# Weak uniform charging: trajectories against the sideways-displacement law.
n, strip, weak = 4000, 0.01, 0.02
x0 = (np.arange(n) + 0.5) / n * strip
fate, height, _ = fly(x0, np.zeros(n), -np.full(n, np.sqrt(50.0)), np.ones(n),
                      np.array([weak * 50.0]), 3.0, 3.0, 0.03)
weak_loss = 2 * strip * np.mean(fate == WALL)
weak_height = np.mean(height[fate == WALL])
height_law = 7 * zeta(3) / np.pi**3
share_high = np.mean(height[fate == WALL] > 0.3)
share_law = 4 / np.pi * quad(lambda z: -np.log(np.tanh(np.pi * z / 2)),
                             0.3, 5)[0]
assert abs(weak_loss / (weak / 2) - 1) < 0.03
assert abs(weak_height / height_law - 1) < 0.03
assert abs(share_high - share_law) < 0.02

# Uncharged trench: sampled flights against both floor-share formulas.
rng = np.random.default_rng(11)
NI, NE = 20000, 40000
fate, place, _ = fly(*sample(BASE, NI, NE, rng), np.zeros(4), A)
fi0, fe0 = np.mean(fate[:NI] == FLOOR), np.mean(fate[NI:] == FLOOR)
slope = quad(lambda t: np.sqrt(BASE["Ti"] / 2 / (BASE["E"]
             + BASE["swing"] * np.cos(t))), 0, np.pi)[0] / np.pi
fi_formula = 1 - A * np.sqrt(2 / np.pi) * slope
assert abs(fe0 - shade(A)) < 0.01
assert abs(fi0 - fi_formula) < 0.01
upper_e = np.mean((fate[NI:] == WALL) & (place[NI:] > A / 2))
upper_i = np.mean((fate[:NI] == WALL) & (place[:NI] > A / 2))
assert abs(upper_e - (1 - shade(A / 2))) < 0.01
assert upper_e > 5 * upper_i and fi0 > 2 * fe0
foot0 = np.mean((fate[:NI] == WALL) & (place[:NI] < 1))

# Charge the floor to steady state, then judge it with a fresh large sample.
volts = charge_up(BASE, np.zeros(4), 120, 21)
p = sample(BASE, NI, NE, rng)
launch_energy = p[1]**2 + p[2]**2
fate, place, energy = fly(*p, volts, A)
assert np.mean(fate == 0) < 0.002
ji = floor_flux(fate[:NI], place[:NI], 4, NI)
je = floor_flux(fate[NI:], place[NI:], 4, NE)
fi, fe = np.mean(ji), np.mean(je)
assert np.max(np.abs(ji - je)) < 0.08 and abs(fi - fe) < 0.03
assert np.min(volts) > 0
assert np.max(volts) < BASE["E"] + BASE["swing"] + 10 * BASE["Ti"]
assert fe0 < fe < fi0
ion_wall = fate[:NI] == WALL
foot = np.mean(ion_wall & (place[:NI] < 1))
escaped = np.mean(fate[:NI] == ESCAPED)
assert foot > 3 * foot0
hit = ion_wall & (place[:NI] < 1)
e_wall = np.mean(energy[:NI][hit])
e_floor = np.mean(energy[:NI][fate[:NI] == FLOOR])
error = np.mean(np.abs(energy[:NI][hit] / launch_energy[:NI][hit] - 1))
assert error < 0.02
foot_height = np.median(place[:NI][hit])

# Numerical convergence and physical controls.
fine_start = potential((np.arange(6) + 0.5) / 12, 1e-7, volts)
fine = charge_up(BASE, fine_start, 60, 31, 3.0, 0.03)
v_mid = middle(volts)
shift = middle(fine) - v_mid
assert abs(shift) < 0.1 * v_mid
shallow = middle(charge_up(dict(BASE, A=1.5), volts, 60, 41))
fast = middle(charge_up(dict(BASE, E=100.0, swing=40.0), volts, 60, 42))
hot = middle(charge_up(dict(BASE, Te=8.0), volts, 60, 43))
masked = middle(charge_up(dict(BASE, barrier=4.0), volts, 60, 44))
assert shallow < v_mid
assert fast > 1.5 * v_mid
assert abs(hot / v_mid - 1) < 0.25

# Sizes of neglected effects, in SI units until printed.
# The tunnel estimate uses the field averaged over the oxide thickness. Near the
# lines the field is higher, and tunnelling there may exceed the ion current.
width, oxide, current = 500e-9, 200e-9, 10.0
ion_mass = 40 * sc.atomic_mass
speed = np.sqrt(2 * BASE["E"] * sc.e / ion_mass)
space_charge = current / speed * width**2 / (8 * sc.epsilon_0)
gas_density = 5e-3 * sc.torr / (sc.k * 300)
free_path = 1 / (gas_density * 1e-18)
charge_time = (3.9 * sc.epsilon_0 * np.mean(volts) / oxide
               / (current * (fi0 - fe0)))
field = np.max(volts) / oxide
tunnel_mass, barrier = 0.42 * sc.m_e, 3.1 * sc.e
fn_slope = 4 * np.sqrt(2 * tunnel_mass) * barrier**1.5 / (3 * sc.e * sc.hbar)
fn_front = sc.e**3 * sc.m_e / (8 * np.pi * sc.h * tunnel_mass * barrier)
tunnel = fn_front * field**2 * np.exp(-fn_slope / field)
assert tunnel < 0.01 * current and space_charge < 0.01
assert free_path > 100 * A * width
edge_spread = volts[0] / 1e9
leak = current * width**2 / (np.pi**2 * v_mid)
line_shift = -BASE["Te"] * np.log(1 - escaped)

print(f"trench width {width*1e9:.0f} nm, depth {A*width*1e9:.0f} nm, A {A:.1f}")
print(f"ion energy {BASE['E']:.0f} +/- {BASE['swing']:.0f} eV")
print(f"ion transverse temperature {BASE['Ti']:.1f} eV, Te {Te:.1f} eV")
print(f"current density {current/10:.1f} mA/cm2, oxide {oxide*1e9:.0f} nm")
print(f"mean vertical electron energy after sheath {top/bottom:.4f} eV")
print(f"mean ion slope spread {slope:.4f} rad")
print(f"uncharged floor, electron share: formula {shade(A):.4f}")
print(f"uncharged floor, electron share: flights {fe0:.4f}")
print(f"uncharged floor, ion share: formula {fi_formula:.4f}")
print(f"uncharged floor, ion share: flights {fi0:.4f}")
print(f"upper half of walls catches: electrons {upper_e:.4f}, ions {upper_i:.4f}")
print(f"weak test eV/E {weak:.3f}: ion loss {weak_loss:.5f}, law {weak/2:.5f}")
print(f"weak test: mean wall height {weak_height:.4f} w, law {height_law:.4f} w")
print(f"weak test: share above 0.3 w {share_high:.4f}, law {share_law:.4f}")
for j in range(4):
    print(f"floor element centred at x/w {(j+0.5)/8:.4f}: {volts[j]:.1f} V,"
          f" ion flux {ji[j]:.3f}, electron flux {je[j]:.3f}")
print(f"highest element {np.max(volts):.1f} V,"
      f" highest vertical ion energy {BASE['E']+BASE['swing']:.1f} eV")
print(f"potential of middle half of floor {v_mid:.1f} V")
print(f"charged floor share: ions {fi:.4f}, electrons {fe:.4f}")
print(f"ions on lowest w of walls: uncharged {foot0:.4f}, charged {foot:.4f}")
print(f"median height of these charged-trench hits {foot_height*width*1e9:.0f} nm")
print(f"ions returned through mouth {escaped:.4f}")
print(f"mean ion impact energy: wall foot {e_wall:.1f} eV, floor {e_floor:.1f} eV")
print(f"mean relative energy error at wall foot {error:.5f}")
print(f"finer mesh, step and launch plane: shift {shift:+.2f} V")
print(f"middle potential with A = 1.5: {shallow:.1f} V")
print(f"middle potential with ion energies doubled: {fast:.1f} V")
print(f"middle potential with Te doubled: {hot:.1f} V")
print(f"middle potential with 4 V electron barrier at mouth: {masked:.1f} V")
print(f"ion space-charge potential (mass 40 u) {space_charge:.1e} V")
print(f"gas mean free path (5 mTorr, 300 K, 1e-18 m2) {free_path*1e3:.1f} mm")
print(f"rough charging time {charge_time*1e3:.2f} ms")
print(f"largest thickness-averaged oxide field {field/1e8:.2f} MV/cm")
print(f"tunnel current at that field / ion current {tunnel/current:.1e}")
print(f"edge step averages 10 MV/cm if spread over {edge_spread*1e9:.0f} nm")
print(f"sheet conductance that would matter mid-floor {leak:.1e} S per square")
print(f"rough negative shift of a floating line {line_shift:.2f} V")
print("done: every assertion held")
```

Output:

```
trench width 500 nm, depth 1500 nm, A 3.0
ion energy 50 +/- 20 eV
ion transverse temperature 0.3 eV, Te 4.0 eV
current density 1.0 mA/cm2, oxide 200 nm
mean vertical electron energy after sheath 4.0000 eV
mean ion slope spread 0.0566 rad
uncharged floor, electron share: formula 0.1623
uncharged floor, electron share: flights 0.1627
uncharged floor, ion share: formula 0.8646
uncharged floor, ion share: flights 0.8642
upper half of walls catches: electrons 0.6976, ions 0.0684
weak test eV/E 0.020: ion loss 0.01000, law 0.01000
weak test: mean wall height 0.2705 w, law 0.2714 w
weak test: share above 0.3 w 0.3215, law 0.3215
floor element centred at x/w 0.0625: 58.8 V, ion flux 0.002, electron flux 0.000
floor element centred at x/w 0.1875: 68.8 V, ion flux 0.016, electron flux 0.016
floor element centred at x/w 0.3125: 49.5 V, ion flux 0.293, electron flux 0.280
floor element centred at x/w 0.4375: 26.0 V, ion flux 0.780, electron flux 0.790
highest element 68.8 V, highest vertical ion energy 70.0 eV
potential of middle half of floor 37.7 V
charged floor share: ions 0.2728, electrons 0.2715
ions on lowest w of walls: uncharged 0.0450, charged 0.5958
median height of these charged-trench hits 87 nm
ions returned through mouth 0.0106
mean ion impact energy: wall foot 48.2 eV, floor 22.7 eV
mean relative energy error at wall foot 0.00313
finer mesh, step and launch plane: shift -0.42 V
middle potential with A = 1.5: 16.5 V
middle potential with ion energies doubled: 66.8 V
middle potential with Te doubled: 40.3 V
middle potential with 4 V electron barrier at mouth: 52.8 V
ion space-charge potential (mass 40 u) 2.3e-06 V
gas mean free path (5 mTorr, 300 K, 1e-18 m2) 6.2 mm
rough charging time 1.25 ms
largest thickness-averaged oxide field 3.44 MV/cm
tunnel current at that field / ion current 4.3e-21
edge step averages 10 MV/cm if spread over 59 nm
sheet conductance that would matter mid-floor 6.7e-15 S per square
rough negative shift of a floating line 0.04 V
done: every assertion held
```
